# Relativistic polarizability of the hydrogenic ground state from the Dirac equation: test program

```python
# Static dipole polarizability of the Dirac hydrogenic 1s_1/2 state (point nucleus).
# Result under test: Z^4 alpha_d = (9/2)[1 - (28/27) lam^2 + (31+2 pi^2)/432 lam^4 + ...],
# lam = Z*alpha, g = sqrt(1-lam^2), g2 = sqrt(4-lam^2), s = g2-g, x = Z r.
# Z^4 alpha_d = (2/9)(R1 + 2 Rm2), radial sums over kappa=+1 and kappa=-2 states:
#   R1  = g(g+1)(2g+1)(4g+5)/8
#   Rm2 = (2g+1)(g+1)(2g+3)/4 - (2-g)^2[(2g+1)(3g+1)/16 + (1-g)^2 K/4]
#   K = <1|(-L)^-1|1>, L = x d2 + (2g+1-2x) d - 2 - 3/x, weight x^(2g) exp(-2x).
# Negative-energy states give about -lam^4/4 for small lam, at most 2 lam^4/(1+g)^3 in size.
# Basis energies are in Z^2 hartree with the rest energy 1/lam^2 subtracted.
import numpy as np, sympy as sp, mpmath as mp
from scipy.special import eval_genlaguerre as Lag, roots_genlaguerre, gammaln
from scipy.linalg import eigh
from scipy.constants import fine_structure as alpha, physical_constants
from sympy.physics.quantum.cg import CG
mp.mp.dps = 30

# ---- angular factors from explicit spinor harmonics
def omega(kappa, m2, th, ph):
    l = kappa if kappa > 0 else -kappa - 1
    out = []
    for s2 in (1, -1):
        ml = (m2 - s2) // 2
        if abs(ml) > l:
            out.append(0j); continue
        c = CG(l, ml, sp.Rational(1, 2), sp.Rational(s2, 2),
               sp.Rational(2 * abs(kappa) - 1, 2), sp.Rational(m2, 2)).doit()
        out.append(float(c) * complex(mp.spherharm(l, ml, th, ph)))
    return np.array(out)
mu, wmu = np.polynomial.legendre.leggauss(6)
def cos_elem(k1, k2, m2):
    return sum(2 * np.pi * b * a * np.vdot(omega(k1, m2, np.arccos(a), 0.3),
               omega(k2, m2, np.arccos(a), 0.3)) for a, b in zip(mu, wmu)).real
th, ph = 0.8, 0.4
sig_r = np.array([[np.cos(th), np.sin(th) * np.exp(-1j * ph)],
                  [np.sin(th) * np.exp(1j * ph), -np.cos(th)]])
for k in (-1, 1, -2):
    assert np.allclose(sig_r @ omega(k, 1, th, ph), -omega(-k, 1, th, ph), atol=1e-12)
A = {}
for k, ref in ((1, 1 / 9), (-2, 2 / 9), (-1, 0), (2, 0), (-3, 0)):
    for m2 in (1, -1):
        big, small = cos_elem(k, -1, m2), cos_elem(-k, 1, m2)
        assert abs(big - small) < 1e-12 and abs(big ** 2 - ref) < 1e-12
    A[k] = big ** 2
print(f"angular factors A(+1), A(-2) = {A[1]:.8f}, {A[-2]:.8f}")

# ---- symbolic check against the inhomogeneous radial Dirac equations
x, g, lm, ta = sp.symbols('x g lam tau', positive=True)
w = x ** g * sp.exp(-x)
def residuals(kappa, S, D):
    p, q = w * (S + D) / 2, ta * w * (S - D) / 2
    r1 = (1 - g) / lm**2 * p - p / x + (-q.diff(x) + kappa * q / x) / lm - x * w
    r2 = (p.diff(x) + kappa * p / x) / lm - (1 + g) / lm**2 * q - q / x + ta * x * w
    return sp.expand(r1 / w), sp.expand(r2 / w)
par = {g: (1 - ta**2) / (1 + ta**2), lm: 2 * ta / (1 + ta**2)}
zero = lambda e: sp.simplify(sp.together(sp.expand(e).subs(par))) == 0
assert zero(residuals(-1, sp.Integer(0), sp.Integer(2))[0] + x)   # ground state solves h-E0
assert zero(residuals(-1, sp.Integer(0), sp.Integer(2))[1] - ta * x)
s0 = (1 + g) * (1 + 2 * g) / 2
assert all(zero(r) for r in residuals(1, (1 + g) * x + s0, g * x**2 - g * s0))
Lop = lambda f: x * f.diff(x, 2) + (2 * g + 1 - 2 * x) * f.diff(x) - 2 * f - 3 * f / x
Sf = sp.Function('S')(x)
r1, r2 = residuals(-2, Sf, x * Sf.diff(x) - 2 * x * Sf + 2 * g * Sf + 2 * x**2)
assert zero((1 + g) * r1 - lm * r2)
assert zero((1 + g) * r1 + lm * r2 - (Lop(Sf) - 2 * (g - 2) * x))
assert sp.expand(-Lop(x / 4) - x - (1 - g) / 2) == 0

# ---- quadrature checks: R1, partial integration, Sturmian functions and overlaps
gm = mp.sqrt(1 - mp.mpf('0.34')); g2m = mp.sqrt(gm**2 + 3); sm = g2m - gm
avg = lambda f: (mp.quad(lambda y: f(y) * y**(2 * gm) * mp.exp(-2 * y), [0, 1, 5, 20, 60])
                 * 2**(2 * gm + 1) / mp.gamma(2 * gm + 1))
R1f = lambda q: q * (q + 1) * (2 * q + 1) * (4 * q + 5) / 8
R2f = lambda q, K: ((2 * q + 1) * (q + 1) * (2 * q + 3) / 4
                    - (2 - q)**2 * ((2 * q + 1) * (3 * q + 1) / 16 + (1 - q)**2 * K / 4))
t2 = (1 - gm) / (1 + gm); s0m = (1 + gm) * (1 + 2 * gm) / 2
Sm = lambda y: (1 + gm) * y + s0m
Dm = lambda y: gm * y**2 - gm * s0m
assert abs(avg(lambda y: y * ((Sm(y) + Dm(y)) / 2 - t2 * (Sm(y) - Dm(y)) / 2)) / (1 + t2) - R1f(gm)) < 1e-12
St = lambda y: y**1.3 * mp.exp(-0.2 * y)
dSt = lambda y: (1.3 / y - 0.2) * St(y)
lhs = avg(lambda y: y * (y * dSt(y) - 2 * y * St(y) + 3 * gm * St(y) + 2 * y**2)) / 2
assert abs(lhs - avg(lambda y: y**3) - (gm - 2) / 2 * avg(lambda y: y * St(y))) < 1e-12
def c2_series(q, nmax=20000):
    q2 = np.sqrt(q * q + 3); s = q2 - q; n = np.arange(nmax)
    c2 = np.exp(2 * gammaln(q + q2 + 1) + 2 * (gammaln(n + s) - gammaln(s))
                - gammaln(n + 1) - gammaln(n + 2 * q2 + 1) - gammaln(2 * q + 1))
    return c2, 2 * (n + s + 1)
for n in (0, 2):
    T = lambda y: y**sm * mp.laguerre(n, 2 * g2m, 2 * y)
    y0 = mp.mpf('0.7')
    LT = y0 * mp.diff(T, y0, 2) + (2 * gm + 1 - 2 * y0) * mp.diff(T, y0) - 2 * T(y0) - 3 * T(y0) / y0
    assert abs(LT + 2 * (n + sm + 1) * T(y0)) < 1e-12
    assert abs(avg(T)**2 / avg(lambda y: T(y)**2) - c2_series(float(gm))[0][n]) < 1e-11
assert abs(c2_series(float(gm))[0].sum() - 1) < 1e-8
def Kser(q):
    c2, ev = c2_series(q)
    return (c2 / ev).sum()
K1 = sp.Rational(61, 8) - 3 * sp.pi**2 / 4
assert abs(Kser(1.0) - float(K1)) < 1e-10
print(f"K at gamma=1: series {Kser(1.0):.10f}, closed form {float(K1):.10f}")

# ---- expansion coefficients of the derived formulas
u = sp.symbols('u'); gu = 1 - u / 2 - u**2 / 8
co = lambda e, k: sp.expand(e).coeff(u, k)
e1, e2 = R1f(gu) * 4 / 27, R2f(gu, K1) * 4 / 27
c_R1, c_R2 = co(e1, 1), co(e2, 1)
c_2, c_4 = co((e1 + 2 * e2) / 3, 1), co((e1 + 2 * e2) / 3, 2)
assert (c_R1, c_R2, c_2) == (-sp.Rational(47, 36), -sp.Rational(65, 72), -sp.Rational(28, 27))
assert sp.simplify(c_4 - (31 + 2 * sp.pi**2) / 432) == 0
print(f"derived lam^2 coefficients: R1 {c_R1}, Rm2 {c_R2}, total {c_2}")
print(f"derived lam^4 coefficient: {c_4} = {float(c_4):.7f}")
c_2, c_4 = float(c_2), float(c_4)

# ---- finite-basis Dirac calculation
XI = 0.9
def lag_d(n, a, t):
    n = np.atleast_1d(n)[:, None]
    return Lag(n, a, t), np.where(n > 0, -Lag(np.maximum(n - 1, 0), a + 1, t), 0.0)
def polys(kappa, lam, N, t):
    gk = np.sqrt(kappa**2 - lam**2)
    if kappa < 0:
        p, dp = lag_d(np.arange(N + 1), 2 * gk, t); o = 0 * p
        return np.vstack([p, o]), np.vstack([o, p]), np.vstack([dp, o])
    l, dl = lag_d(np.arange(N), 2 * gk + 2, t)
    p, dp = t * l, l + t * dl; o = 0 * p
    v, dv = lag_d(N, 2 * gk + 1, t); rho = (kappa - gk) / lam
    return np.vstack([p, o, rho * v]), np.vstack([o, p, v]), np.vstack([dp, o, rho * dv])
def spectrum(kappa, lam, N):
    gk = np.sqrt(kappa**2 - lam**2)
    t, wt = roots_genlaguerre(N + 8, 2 * gk - 1)
    P, Q, dP = polys(kappa, lam, N, t)
    nrm = 1 / np.sqrt(((P * P + Q * Q) * wt * t).sum(1) / (2 * XI))
    P, Q, dP = P * nrm[:, None], Q * nrm[:, None], dP * nrm[:, None]
    SP, SQ = (P * wt * t) @ P.T / (2 * XI), (Q * wt * t) @ Q.T / (2 * XI)
    B = (Q * wt) @ ((gk + kappa) * P + t * dP - t * P / 2).T / lam
    H = -(P * wt) @ P.T - (Q * wt) @ Q.T - 2 * SQ / lam**2 + B + B.T
    assert abs(SP + SQ - np.eye(len(H))).max() < 1e-9
    E, C = eigh(H, SP + SQ)
    assert (E < -1 / lam**2).sum() == N + 1
    for i in range(2):      # two lowest bound levels against the Sommerfeld formula
        nr = i + (1 if kappa > 0 else 0)
        assert abs(E[N + 1 + i] - ((1 + (lam / (nr + gk))**2)**-0.5 - 1) / lam**2) < 1e-8
    return E, C * nrm[:, None]
def basis(Z, N=40):
    lam = Z * alpha; q = np.sqrt(1 - lam**2)
    E0, C0 = spectrum(-1, lam, N); e0, c0 = E0[N + 1], C0[:, N + 1]
    r = {'e0': e0, 'trk+': 0.0, 'trk-': 0.0}
    for k in (1, -2):
        E, C = spectrum(k, lam, N)
        t, wt = roots_genlaguerre(N + 8, q + np.sqrt(k * k - lam**2) + 1)
        P0, Q0, _ = polys(-1, lam, N, t); P, Q, _ = polys(k, lam, N, t)
        M = C.T @ ((P * wt) @ (c0 @ P0) + (Q * wt) @ (c0 @ Q0)) / (2 * XI)**2
        neg = E < -1 / lam**2
        r[k] = (M**2 / (E - e0)).sum(); r[k, '-'] = (M**2 / (E - e0))[neg].sum()
        r['trk+'] += 2 * A[k] * (M**2 * (E - e0))[~neg].sum()
        r['trk-'] += 2 * A[k] * (M**2 * (E - e0))[neg].sum()
        if k == 1:          # one extra root at E = -(1+g)/lam^2, no dipole weight; rest below -2/lam^2
            assert abs(E[N] * lam**2 + 1 + q) < 1e-9 and M[N]**2 < 1e-14
            assert E[N - 1] < -2 / lam**2
        else:
            assert E[N] < -2 / lam**2
    r['a'] = 2 * (A[1] * r[1] + A[-2] * r[-2])
    r['a-'] = 2 * (A[1] * r[1, '-'] + A[-2] * r[-2, '-'])
    return r

a0_A3 = (physical_constants['Bohr radius'][0] * 1e10)**3
print(f"1/alpha = {1 / alpha:.6f}; a0^3 = {a0_A3:.7f} angstrom^3; basis N = 40, xi = {XI}")
print("R, K, Z^4 alpha_d and TRK sums below are dimensionless (scaled atomic units)")
for Z in (1, 20, 50, 80):
    lam = Z * alpha; q = np.sqrt(1 - lam**2); s = np.sqrt(4 - lam**2) - q
    b, b2 = basis(Z), basis(Z, 30)
    K = Kser(q); Kmax = 1 / (2 * (s + 1)); R1, R2 = R1f(q), R2f(q, K)
    ex = 2 / 9 * (R1 + 2 * R2); bound = 2 * lam**4 / (1 + q)**3
    assert abs(b[1] / R1 - 1) < 1e-8 and abs(b[-2] / R2 - 1) < 1e-6
    assert abs(b2['a'] / b['a'] - 1) < 1e-6 and abs(b2['a-'] / b['a-'] - 1) < 5e-3
    assert 0 < K <= Kmax
    if Z > 1:               # at Z=1 the interval is narrower than rounding error allows to test
        assert R2f(q, Kmax) < b[-2] < R2f(q, 0.0)
    assert -bound < b['a-'] < 0
    assert abs(b['trk+'] + b['trk-']) < 1e-5
    if Z == 1:
        assert abs(b['a-'] / (-lam**4 / 4) - 1) < 1e-3 and abs(b['trk+'] - 1) < 1e-3
        assert abs(b[-2, '-']) < 1e-3 * abs(b[1, '-'])
    print(f"Z={Z}: lam={lam:.7f} gamma={q:.8f} s={s:.6f} E1s={b['e0']:.8f} Z^2 hartree")
    print(f"  K={K:.6f}, upper bound {Kmax:.6f}")
    print(f"  R1 basis {b[1]:.8f} exact {R1:.8f}; Rm2 basis {b[-2]:.8f} exact {R2:.8f}")
    print(f"  Rm2 bounds {R2f(q, Kmax):.7f} to {R2f(q, 0.0):.7f}")
    print(f"  Z^4 alpha_d: basis {b['a']:.8f} (N=30: {b2['a']:.8f}) exact {ex:.8f}")
    print(f"  series to lam^2 {4.5 * (1 + c_2 * lam**2):.8f}, to lam^4 {4.5 * (1 + c_2 * lam**2 + c_4 * lam**4):.8f}")
    print(f"  negative part {b['a-']:.4e}, -lam^4/4 {-lam**4 / 4:.4e}, bound {bound:.4e}")
    print(f"  TRK positive {b['trk+']:.6f}, negative {b['trk-']:.6f}")
    print(f"  alpha_d = {b['a'] / Z**4:.7e} a0^3 = {b['a'] / Z**4 * a0_A3:.6e} angstrom^3")

# ---- coefficients extracted from basis results alone
Zs = np.array([5, 10, 15, 20, 25]); uu = (Zs * alpha)**2
res = [basis(Z) for Z in Zs]
fit = lambda vals, v0: np.polyfit(uu, (np.array(vals) / v0 - 1) / uu, 4)[::-1]
f_all = fit([r['a'] for r in res], 4.5)
f_pos = fit([r['a'] - r['a-'] for r in res], 4.5)
f_1, f_2 = fit([r[1] for r in res], 6.75), fit([r[-2] for r in res], 6.75)
assert abs(f_all[0] - c_2) < 1e-6 and abs(f_all[1] - c_4) < 1e-3
assert abs(f_1[0] - float(c_R1)) < 1e-6 and abs(f_2[0] - float(c_R2)) < 1e-6
assert abs(f_pos[0] - c_2) < 1e-5 and abs(f_pos[1] - c_4 - 1 / 18) < 2e-3
print("extraction from basis results at Z = 5, 10, 15, 20, 25:")
print(f"  lam^2 total {f_all[0]:.7f} (derived {c_2:.7f})")
print(f"  lam^2 R1 {f_1[0]:.7f} (derived {float(c_R1):.7f}), Rm2 {f_2[0]:.7f} (derived {float(c_R2):.7f})")
print(f"  lam^4 total {f_all[1]:.5f} (derived {c_4:.5f})")
print(f"  positive states only: lam^2 {f_pos[0]:.7f}, lam^4 {f_pos[1]:.5f} (derived {c_4 + 1 / 18:.5f})")
print("checks complete")
```

Running it gives:

```
angular factors A(+1), A(-2) = 0.11111111, 0.22222222
K at gamma=1: series 0.2227966992, closed form 0.2227966992
derived lam^2 coefficients: R1 -47/36, Rm2 -65/72, total -28/27
derived lam^4 coefficient: pi**2/216 + 31/432 = 0.1174519
1/alpha = 137.035999; a0^3 = 0.1481847 angstrom^3; basis N = 40, xi = 0.9
R, K, Z^4 alpha_d and TRK sums below are dimensionless (scaled atomic units)
Z=1: lam=0.0072974 gamma=0.99997337 s=1.000013 E1s=-0.50000666 Z^2 hartree
  K=0.222794, upper bound 0.249998
  R1 basis 6.74953073 exact 6.74953073; Rm2 basis 6.74967550 exact 6.74967550
  Rm2 bounds 6.7496755 to 6.7496755
  Z^4 alpha_d: basis 4.49975150 (N=30: 4.49975150) exact 4.49975150
  series to lam^2 4.49975149, to lam^4 4.49975150
  negative part -7.0886e-10, -lam^4/4 -7.0893e-10, bound 7.0896e-10
  TRK positive 0.999956, negative -0.999956
  alpha_d = 4.4997515e+00 a0^3 = 6.667944e-01 angstrom^3
Z=20: lam=0.1459471 gamma=0.98929240 s=1.005375 E1s=-0.50269131 Z^2 hartree
  K=0.221804, upper bound 0.249330
  R1 basis 6.56317643 exact 6.56317643; Rm2 basis 6.62029638 exact 6.62029638
  Rm2 bounds 6.6202956 to 6.6203029
  Z^4 alpha_d: basis 4.40083760 (N=30: 4.40083760) exact 4.40083760
  series to lam^2 4.40059747, to lam^4 4.40083727
  negative part -1.0932e-04, -lam^4/4 -1.1343e-04, bound 1.1527e-04
  TRK positive 0.983024, negative -0.983024
  alpha_d = 2.7505235e-05 a0^3 = 4.075855e-06 angstrom^3
Z=50: lam=0.3648676 gamma=0.93105940 s=1.035377 E1s=-0.51785046 Z^2 hartree
  K=0.216295, upper bound 0.245655
  R1 basis 5.61174827 exact 5.61174827; Rm2 basis 5.94252873 exact 5.94252873
  Rm2 bounds 5.9424889 to 5.9428224
  Z^4 alpha_d: basis 3.88817905 (N=30: 3.88817905) exact 3.88817905
  series to lam^2 3.87873420, to lam^4 3.88810148
  negative part -3.6268e-03, -lam^4/4 -4.4308e-03, bound 4.9225e-03
  TRK positive 0.906497, negative -0.906498
  alpha_d = 6.2210865e-07 a0^3 = 9.218699e-08 angstrom^3
Z=80: lam=0.5837882 gamma=0.81190599 s=1.100995 E1s=-0.55190501 Z^2 hartree
  K=0.204420, upper bound 0.237982
  R1 basis 3.97935768 exact 3.97935768; Rm2 basis 4.69766307 exact 4.69766307
  Rm2 bounds 4.6972440 to 4.7002153
  Z^4 alpha_d: basis 2.97215196 (N=30: 2.97215196) exact 2.97215196
  series to lam^2 2.90955955, to lam^4 2.97094899
  negative part -1.8380e-02, -lam^4/4 -2.9038e-02, bound 3.9052e-02
  TRK positive 0.787814, negative -0.787815
  alpha_d = 7.2562304e-08 a0^3 = 1.075262e-08 angstrom^3
extraction from basis results at Z = 5, 10, 15, 20, 25:
  lam^2 total -1.0370370 (derived -1.0370370)
  lam^2 R1 -1.3055556 (derived -1.3055556), Rm2 -0.9027778 (derived -0.9027778)
  lam^4 total 0.11745 (derived 0.11745)
  positive states only: lam^2 -1.0370370, lam^4 0.17300 (derived 0.17301)
checks complete
```
